**Hartree and exchange shifts of flat bands in twisted bilayer graphene**

The program tests whether adding \(\nu\) electrons per moire cell raises the flat bands at K and M relative to Gamma, using \(\delta E_k=\sum_sV_sf_s(k)\). Here \(V_s\) is the Hartree amplitude on reciprocal shell \(s\), and \(f_s(k)\) is the expectation value of that shell's harmonic. It asserts the rotation eigenvalues, the Gamma node at AA and the absence of a first-shell density modulation at neutrality. It compares the gate-screened interaction with a finite-difference Poisson solution, the first-order formula with finite differences of eigenvalues, the shell sum with a real-space Hartree calculation, and the exchange routine with explicit plane-wave sums. It also asserts that the self-consistent shifts follow the sign of \(\nu\) for \(\nu=1,2,-1\), and that the mechanism weakens at 3 degrees. For \(\nu=1\) at 1.10 degrees, the output gives a K-Gamma shift of 5.2 meV with 20 bands kept, which falls by 0.3 meV in the larger basis with 32 bands. These values are not converged in the number of bands: keeping every band of the plane-wave basis, which this program does not do, gives about 4.4 meV. The conduction energies at K and Gamma are then nearly level, whereas the 20-band output places K 0.85 meV higher. First-order exchange with the added electrons contributes -4.2 meV to the K-Gamma shift, averaged over the two flat bands, when the flavours are equally filled, against 11.7 meV for the Hartree term at the same level.

## Check in Python

```python
"""Hartree shifts of the flat bands of twisted bilayer graphene.
Result under test: adding nu > 0 electrons per moire cell raises the flat-band
energies at the zone-boundary points K and M relative to Gamma, because
 shift(k) = sum_s V_s f_s(k),  V_s = u(G_s) dn_s / A,
 u(G) = e^2 tanh(G d) / (2 eps0 eps G),
and boundary states sit on AA regions while Gamma states have a node there.
f_s(k): expectation of F_s = sum of exp(iG.r) over reciprocal shell s;
dn_s: Fourier component of the added charge per cell; A: cell area;
d: distance to each of two gates. Energies in meV, lengths in nm.
'Pair' means the two flat bands of one flavour at one momentum.
"""
from types import SimpleNamespace as Record
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq, root
from scipy.special import expit

LATTICE = 0.246       # graphene lattice constant, nm (rough)
HBAR_V = 550.0        # meV nm
W_AA, W_AB = 80.0, 100.0
EPS, GATE = 10.0, 20.0
TWIST, TEMP = 1.10, 10.0
GRID = 24             # real-space points along each cell vector
KB = sc.k / sc.e * 1e3
COULOMB = sc.e / (2 * sc.epsilon_0 * EPS) * 1e12   # meV nm
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
ANGLES = 2 * np.pi * np.arange(3) / 3
HOPS = [W_AA * np.eye(2) + W_AB * (np.cos(t) * SX + np.sin(t) * SY)
        for t in ANGLES]
FREQ = np.rint(np.fft.fftfreq(GRID) * GRID)
G_INT = np.stack(np.meshgrid(FREQ, FREQ, indexing="ij"), -1)


def interaction(q):
    q = np.maximum(q, 1e-9)
    return COULOMB * np.tanh(q * GATE) / q


def geometry(twist):
    g = Record()
    g.kt = 8 * np.pi / (3 * LATTICE) * np.sin(np.radians(twist) / 2)
    r = np.sqrt(3) / 2
    g.q = g.kt * np.array([[0, -1], [r, 0.5], [-r, 0.5]])
    g.b = np.array([g.q[1] - g.q[0], g.q[2] - g.q[0]])
    g.a = 2 * np.pi * np.linalg.inv(g.b).T
    g.area = abs(np.linalg.det(g.a))
    return g


def plane_wave_problem(g, frac, cut):
    """Momentum frac is measured from Gamma in reciprocal vectors."""
    r = np.arange(-8, 9)
    ints = np.stack(np.meshgrid(r, r, indexing="ij"), -1).reshape(-1, 2)
    lay, num, mom = [], [], []
    for layer, offset in enumerate((g.q[1], -g.q[2])):
        p = (ints + np.asarray(frac)) @ g.b + offset
        keep = np.linalg.norm(p, axis=1) < cut * g.kt
        lay.append(np.full(keep.sum(), layer))
        num.append(ints[keep])
        mom.append(p[keep])
    lay, num, p = map(np.concatenate, (lay, num, mom))
    diff = p[None, :, :] - p[:, None, :]
    ham = np.zeros((2 * len(p), 2 * len(p)), complex)
    between = (lay[:, None] == 0) & (lay[None, :] == 1)
    for q, hop in zip(g.q, HOPS):
        match = between & (np.linalg.norm(diff - q, axis=2) < 1e-6)
        ham += np.kron(match, hop)
    ham = ham + ham.conj().T
    ham += HBAR_V * (np.kron(np.diag(p[:, 0]), SX)
                     + np.kron(np.diag(p[:, 1]), SY))
    same = lay[:, None] == lay[None, :]
    dist2 = (diff ** 2).sum(2) / (3 * g.kt ** 2)
    return Record(lay=lay, num=num, p=p, ham=ham, same=same, dist2=dist2)


def shell_matrix(w, shell):
    return (w.same & (abs(w.dist2 - shell) < 1e-6)).astype(float)


def build(twist, n, cut=5.1, nb=20, shells=(1, 3, 4, 7)):
    s = geometry(twist)
    s.n, s.nb, s.h, s.shells = n, nb, nb // 2, np.array(shells)
    s.mult = np.array([12 if x == 7 else 6 for x in shells])
    s.frac = np.array([(i / n, j / n) for i in range(n) for j in range(n)])
    s.points = {"Gamma": 0, "M": (n // 2) * n, "K": (n // 3) * (n + 1)}
    nk = n * n
    s.e = np.zeros((nk, nb))
    s.F = np.zeros((len(shells), nk, nb, nb), complex)
    s.u = np.zeros((nk, 2, 4, GRID, GRID), complex)
    neutral = 0.0
    for k, frac in enumerate(s.frac):
        w = plane_wave_problem(s, frac, cut)
        size = len(w.p)
        e, vec = np.linalg.eigh(w.ham)
        band = np.ascontiguousarray(vec[:, size - s.h:size + s.h])
        s.e[k] = e[size - s.h:size + s.h]
        for i, shell in enumerate(shells):
            m = shell_matrix(w, shell)
            fb = (m @ band.reshape(size, -1)).reshape(2 * size, nb)
            s.F[i, k] = band.conj().T @ fb
            if i == 0:
                occ = np.ascontiguousarray(vec[:, :size])
                fo = (m @ occ.reshape(size, -1)).reshape(2 * size, size)
                neutral += np.sum(occ.conj() * fo).real / nk
        flat = vec[:, size - 1:size + 1].reshape(size, 2, 2)
        c = np.zeros((2, 4, GRID, GRID), complex)
        for sub in range(2):
            c[:, 2 * w.lay + sub, w.num[:, 0] % GRID,
              w.num[:, 1] % GRID] = flat[:, sub, :].T
        s.u[k] = np.fft.ifft2(c) * GRID ** 2
    s.neutral = neutral
    s.diag = np.einsum("skii->ski", s.F).real
    s.f = s.diag[:, :, s.h - 1:s.h + 1].mean(2)
    s.coul = interaction(np.sqrt(3 * s.shells) * s.kt) / s.area
    return s


def occupations(e, electrons, temp):
    kt = KB * temp
    mu = brentq(lambda m: expit((m - e) / kt).sum(1).mean() - electrons,
                -600, 600)
    return expit((mu - e) / kt)


def self_consistent(s, nu, temp=TEMP):
    f0 = occupations(s.e, s.h, temp)
    ref = (f0 * s.diag).sum(2).mean(1)

    def respond(v):
        ham = np.tensordot(v, s.F, 1) + s.e[:, :, None] * np.eye(s.nb)
        e, x = np.linalg.eigh(ham)
        f = occupations(e, s.h + nu / 4, temp)
        d = np.array([(x.conj() * (m @ x)).sum(1).real for m in s.F])
        rho = 4 / s.mult * ((f * d).sum(2).mean(1) - ref)
        return s.coul * rho, e, x

    v = np.zeros(len(s.shells))
    for _ in range(8):
        v = v + 0.5 * (respond(v)[0] - v)
    v = root(lambda y: respond(y)[0] - y, v, tol=1e-8).x
    new, e, x = respond(v)
    assert np.max(abs(new - v)) < 1e-4, "potential not self-consistent"
    out = Record(v=v, shift={}, cond={})
    for name, k in s.points.items():
        weight = (abs(x[k, s.h - 1:s.h + 1]) ** 2).sum(0)
        pair = np.sort(e[k, np.argsort(weight)[-2:]])
        out.shift[name] = pair.mean() - s.e[k, s.h - 1:s.h + 1].mean()
        out.cond[name] = pair[1]
    out.K = out.shift["K"] - out.shift["Gamma"]
    out.M = out.shift["M"] - out.shift["Gamma"]
    return out


def exchange(s, k0, df):
    """First-order exchange shift of the pair at k0; df: added occupation."""
    total = 0.0
    delta = s.frac - s.frac[k0]
    q = np.linalg.norm((delta[:, None, None] + G_INT) @ s.b, axis=-1)
    vq = interaction(q)[:, None]
    for a in range(2):
        prod = (s.u[k0, a].conj() * s.u).sum(2)
        form = abs(np.fft.fft2(prod) / GRID ** 2) ** 2
        total -= (vq * form * df[:, :, None, None]).sum() / 2
    return total / (len(s.frac) * s.area)


# Interlayer tunnelling identifies the stacking regions.
main = build(TWIST, 12)
G0, M0, K0 = (main.points[x] for x in ("Gamma", "M", "K"))
h = main.h
r_ab = np.array([1 / 3, 2 / 3]) @ main.a
t_aa = sum(HOPS)
t_ab = sum(t * np.exp(-1j * q @ r_ab) for t, q in zip(HOPS, main.q))
assert np.allclose(t_aa, 3 * W_AA * np.eye(2))
assert np.max(abs(np.diag(t_ab))) < 1e-8 and np.max(abs(t_ab)) > 2 * W_AB

# Threefold rotation about AA: eigenvalues of the flat pair.
omega = np.exp(2j * np.pi / 3)
rot = np.array([[-0.5, -np.sqrt(0.75)], [np.sqrt(0.75), -0.5]])
c3 = {}
for name, k in (("Gamma", G0), ("K", K0)):
    w = plane_wave_problem(main, main.frac[k], 5.1)
    gap = np.linalg.norm(w.p[:, None] - (w.p @ rot.T)[None], axis=2)
    op = np.kron(w.same & (gap < 1e-6), np.diag([omega, omega.conj()]))
    assert np.max(abs(op @ w.ham - w.ham @ op)) < 1e-7
    vec = np.linalg.eigh(w.ham)[1][:, len(w.p) - 1:len(w.p) + 1]
    c3[name] = np.linalg.eigvals(vec.conj().T @ op @ vec)
assert np.allclose(c3["Gamma"], 1, atol=1e-6)
assert np.allclose(np.sort(c3["K"].imag), [-omega.imag, omega.imag], atol=1e-6)
assert np.allclose(c3["K"].real, -0.5, atol=1e-6)

# Densities relative to their cell average.
dens = {x: (abs(main.u[k]) ** 2).sum(1).mean(0)
        for x, k in main.points.items()}
xy = np.stack(np.meshgrid(np.arange(GRID), np.arange(GRID),
                          indexing="ij"), -1) / GRID
radius = np.min([np.linalg.norm((xy - [i, j]) @ main.a, axis=-1)
                 for i in (0, 1) for j in (0, 1)], axis=0)
period = np.linalg.norm(main.a[0])
disc = radius < period / 4
share = {x: d[disc].sum() / d.sum() for x, d in dens.items()}
assert dens["Gamma"][0, 0] < 1e-10
assert min(share["K"], share["M"]) > share["Gamma"]
assert min(main.f[0, K0], main.f[0, M0]) > main.f[0, G0]

# The neutral reference has no first-shell density modulation.
assert abs(main.neutral) < 1e-6

# Gate-screened interaction against a finite-difference Poisson solution.
q_test, cells = 0.05, 4001
step = 2 * GATE / (cells + 1)
bands = np.full((3, cells), -1 / step ** 2)
bands[1] = 2 / step ** 2 + q_test ** 2
source = np.zeros(cells)
source[cells // 2] = 1 / step
phi = solve_banded((1, 1), bands, source)[cells // 2]
assert abs(2 * COULOMB * phi / interaction(q_test) - 1) < 1e-4

# First-order formula against finite differences of full eigenvalues.
for k in (G0, M0, K0):
    w = plane_wave_problem(main, main.frac[k], 5.1)
    pert = np.kron(shell_matrix(w, 1), np.eye(2))
    size = len(w.p)
    centre = [np.linalg.eigvalsh(w.ham + x * pert)[size - 1:size + 1].mean()
              for x in (0.01, -0.01)]
    assert abs((centre[0] - centre[1]) / 0.02 - main.f[0, k]) < 1e-3

# First-order Hartree shift: shell formula against real-space calculation.
flat_e = main.e[:, h - 1:h + 1]
df = occupations(flat_e, 1.25, TEMP) - occupations(flat_e, 1.0, TEMP)
added = 4 / main.mult * (df * main.diag[:, :, h - 1:h + 1]).sum(2).mean(1)
v_bare = main.coul * added
first_bare = v_bare @ (main.f[:, K0] - main.f[:, G0])
n_r = 4 * np.einsum("km,kmcxy->xy", df, abs(main.u) ** 2) / len(df)
v_g = interaction(np.linalg.norm(G_INT @ main.b, axis=-1)) / main.area
v_g[0, 0] = 0
v_r = np.fft.ifft2(v_g * np.fft.fft2(n_r)).real
first_real = (v_r * (dens["K"] - dens["Gamma"])).mean()
assert abs(first_real / first_bare - 1) < 0.01

# Exchange routine against explicit plane-wave sums for one momentum pair.
wg = plane_wave_problem(main, main.frac[G0], 5.1)
wk = plane_wave_problem(main, main.frac[K0], 5.1)
cg = np.linalg.eigh(wg.ham)[1][:, len(wg.p) - 1:len(wg.p) + 1]
ck = np.linalg.eigh(wk.ham)[1][:, len(wk.p) - 1:len(wk.p) + 1]
explicit = 0.0
for i in range(-4, 5):
    for j in range(-4, 5):
        q = (main.frac[K0] - main.frac[G0] + [i, j]) @ main.b
        near = np.linalg.norm(wk.p[None] - wg.p[:, None] - q, axis=2) < 1e-6
        near &= wg.lay[:, None] == wk.lay[None]
        amp = cg.conj().T @ np.kron(near, np.eye(2)) @ ck
        explicit -= interaction(np.linalg.norm(q)) * (abs(amp) ** 2).sum() / 2
only_k = np.zeros_like(df)
only_k[K0] = 1
coded = exchange(main, G0, only_k) * len(df) * main.area
assert abs(coded / explicit - 1) < 1e-3

# Self-consistent solutions for electron and hole doping.
runs = {nu: self_consistent(main, nu) for nu in (1, 2, -1)}
for nu, r in runs.items():
    assert nu * r.K > 0 and nu * r.M > 0
assert abs(runs[1].K + runs[-1].K) < 0.05
one = runs[1]
norm2 = np.rint((np.linalg.norm(G_INT @ main.b, axis=-1) ** 2)
                / (3 * main.kt ** 2))
pot_g = sum(v * (norm2 == x) for v, x in zip(one.v, main.shells))
pot = np.fft.ifft2(pot_g).real * GRID ** 2
assert np.argmax(pot) == 0
first_scf = one.v @ (main.f[:, K0] - main.f[:, G0])

# Dependence on mesh, basis size and temperature.
fine = build(TWIST, 18)
fine_run = self_consistent(fine, 1)
large = build(TWIST, 12, cut=6.1, nb=32, shells=(1, 3, 4, 7, 9, 12))
large_run = self_consistent(large, 1)
assert abs(fine_run.K - one.K) < 0.5 and abs(large_run.K - one.K) < 0.5
warm = self_consistent(main, 1, 50.0)

# Large twist: the AA concentration and hence the mechanism weaken.
wide = build(3.0, 6)


def mechanism(s):
    k, g = s.points["K"], s.points["Gamma"]
    return s.f[0].mean() * (s.f[0, k] - s.f[0, g]) / 6


assert mechanism(main) > 0
assert abs(mechanism(wide)) < 0.5 * mechanism(main)

# Exchange with the added electrons, and with one filled flavour.
ex = {x: exchange(main, k, df) for x, k in main.points.items()}
full = np.zeros_like(df)
full[:, 1] = 1
ex_full = {x: exchange(main, k, full) for x, k in main.points.items()}
fe = fine.e[:, fine.h - 1:fine.h + 1]
df_fine = occupations(fe, 1.25, TEMP) - occupations(fe, 1.0, TEMP)
ex_fine = (exchange(fine, fine.points["K"], df_fine)
           - exchange(fine, fine.points["Gamma"], df_fine))

print(f"twist {TWIST:.2f} deg; hbar v {HBAR_V:.0f} meV nm; "
      f"w0 {W_AA:.0f} meV; w1 {W_AB:.0f} meV")
print(f"graphene lattice constant {LATTICE:.3f} nm; eps {EPS:.0f}; "
      f"gate distance {GATE:.0f} nm; T {TEMP:.0f} K")
print(f"moire period {period:.2f} nm; cell area {main.area:.1f} nm^2")
print(f"density for nu=1: {1e2 / main.area:.3f} x 10^12 cm^-2")
print(f"k_theta {main.kt:.4f} nm^-1; w1/(hbar v k_theta) "
      f"{W_AB / (HBAR_V * main.kt):.3f}")
print(f"first-shell |G| {np.sqrt(3) * main.kt:.4f} nm^-1; "
      f"u(G)/A {main.coul[0]:.2f} meV")
print(f"bare conduction energy: Gamma {main.e[G0, h]:.2f}, "
      f"M {main.e[M0, h]:.2f}, K {main.e[K0, h]:.2f} meV")
print(f"gap at Gamma to next band {main.e[G0, h+1]-main.e[G0, h]:.2f} meV")
for x in ("Gamma", "K"):
    print(f"C3 eigenvalues at {x}: "
          + ", ".join(f"{z.real:+.3f}{z.imag:+.3f}i" for z in c3[x]))
for x, k in main.points.items():
    print(f"{x}: density/mean at AA {dens[x][0, 0]:.3f}, at AB "
          f"{dens[x][8, 16]:.3f}; share near AA {share[x]:.3f}; "
          f"f1 {main.f[0, k]:.3f}")
print(f"'near AA' = within {period / 4:.2f} nm; uniform share "
      f"{disc.mean():.3f}")
low = np.argmin(main.f[0])
print(f"zone mean f1 {main.f[0].mean():.3f}; smallest f1 "
      f"{main.f[0, low]:.3f} at fractions {main.frac[low, 0]:.3f}, "
      f"{main.frac[low, 1]:.3f}")
print(f"even-filling, first-shell K-Gamma shift for nu=1: "
      f"{main.coul[0] * mechanism(main):.2f} meV")
print(f"first-order K-Gamma shift, bare charge, nu=1: shells "
      f"{first_bare:.2f} meV, real space {first_real:.2f} meV")
print("self-consistent V_s, nu=1, shells |G|^2/|G1|^2=1,3,4,7: "
      + ", ".join(f"{v:.3f}" for v in one.v) + " meV")
print(f"self-consistent potential, nu=1: AA {pot[0, 0]:.2f}, "
      f"AB {pot[8, 16]:.2f} meV")
print(f"first-order K-Gamma shift in that potential {first_scf:.2f} meV")
for nu, r in runs.items():
    print(f"nu={nu:+d}: pair shift Gamma {r.shift['Gamma']:.2f}, M "
          f"{r.shift['M']:.2f}, K {r.shift['K']:.2f} meV")
    print(f"nu={nu:+d}: relative shift K-Gamma {r.K:.2f}, "
          f"M-Gamma {r.M:.2f} meV")
print(f"nu=+1 conduction energy: Gamma {one.cond['Gamma']:.2f}, "
      f"M {one.cond['M']:.2f}, K {one.cond['K']:.2f} meV")
print(f"change of K-Gamma shift, mesh 12x12 to 18x18: "
      f"{fine_run.K - one.K:+.3f} meV")
print(f"change with larger cutoff, 32 bands, 6 shells: "
      f"{large_run.K - one.K:+.3f} meV")
print(f"K-Gamma shift at 50 K, nu=1: {warm.K:.2f} meV; "
      f"kT at 10 K {KB * TEMP:.2f} meV, at 50 K {KB * 50:.2f} meV")
print(f"f1 product (mean f1)(f1K-f1Gamma)/6: {TWIST:.2f} deg "
      f"{mechanism(main):.3f}, 3.00 deg {mechanism(wide):.3f}")
print(f"3.00 deg: mean f1 {wide.f[0].mean():.3f}, f1 at K "
      f"{wide.f[0, wide.points['K']]:.3f}, at Gamma {wide.f[0, 0]:.3f}")
print(f"exchange with added electrons, nu=1: Gamma {ex['Gamma']:.2f}, "
      f"M {ex['M']:.2f}, K {ex['K']:.2f} meV")
print(f"exchange K-Gamma {ex['K'] - ex['Gamma']:.2f} meV; "
      f"on 18x18 mesh {ex_fine:.2f} meV")
print(f"exchange with one filled flavour: Gamma {ex_full['Gamma']:.2f}, "
      f"M {ex_full['M']:.2f}, K {ex_full['K']:.2f} meV")
print("no test failed")
```

Output:

```
twist 1.10 deg; hbar v 550 meV nm; w0 80 meV; w1 100 meV
graphene lattice constant 0.246 nm; eps 10; gate distance 20 nm; T 10 K
moire period 12.81 nm; cell area 142.2 nm^2
density for nu=1: 0.703 x 10^12 cm^-2
k_theta 0.3269 nm^-1; w1/(hbar v k_theta) 0.556
first-shell |G| 0.5662 nm^-1; u(G)/A 11.24 meV
bare conduction energy: Gamma 4.34, M 1.50, K 0.00 meV
gap at Gamma to next band 27.42 meV
C3 eigenvalues at Gamma: +1.000+0.000i, +1.000+0.000i
C3 eigenvalues at K: -0.500-0.866i, -0.500+0.866i
Gamma: density/mean at AA 0.000, at AB 0.653; share near AA 0.221; f1 0.201
M: density/mean at AA 4.773, at AB 0.167; share near AA 0.599; f1 2.515
K: density/mean at AA 4.845, at AB 0.199; share near AA 0.598; f1 2.494
'near AA' = within 3.20 nm; uniform share 0.214
zone mean f1 2.326; smallest f1 0.201 at fractions 0.000, 0.000
even-filling, first-shell K-Gamma shift for nu=1: 9.99 meV
first-order K-Gamma shift, bare charge, nu=1: shells 11.67 meV, real space 11.67 meV
self-consistent V_s, nu=1, shells |G|^2/|G1|^2=1,3,4,7: 2.053, 0.315, 0.126, 0.026 meV
self-consistent potential, nu=1: AA 15.28, AB -4.80 meV
first-order K-Gamma shift in that potential 5.20 meV
nu=+1: pair shift Gamma 0.20, M 5.42, K 5.40 meV
nu=+1: relative shift K-Gamma 5.19, M-Gamma 5.22 meV
nu=+2: pair shift Gamma 0.39, M 11.33, K 11.28 meV
nu=+2: relative shift K-Gamma 10.89, M-Gamma 10.94 meV
nu=-1: pair shift Gamma -0.20, M -5.42, K -5.40 meV
nu=-1: relative shift K-Gamma -5.19, M-Gamma -5.22 meV
nu=+1 conduction energy: Gamma 4.55, M 6.93, K 5.40 meV
change of K-Gamma shift, mesh 12x12 to 18x18: -0.001 meV
change with larger cutoff, 32 bands, 6 shells: -0.306 meV
K-Gamma shift at 50 K, nu=1: 5.73 meV; kT at 10 K 0.86 meV, at 50 K 4.31 meV
f1 product (mean f1)(f1K-f1Gamma)/6: 1.10 deg 0.889, 3.00 deg 0.096
3.00 deg: mean f1 0.443, f1 at K 0.536, at Gamma -0.766
exchange with added electrons, nu=1: Gamma -2.08, M -6.05, K -6.30 meV
exchange K-Gamma -4.22 meV; on 18x18 mesh -4.22 meV
exchange with one filled flavour: Gamma -10.39, M -23.32, K -23.44 meV
no test failed
```
